## Problem

A flat sheet of tempered glass has thickness $2h$ = 6 mm. Far from its edges it carries the in-plane residual stress

$$\sigma_{xx}=\sigma_{zz}=\sigma_0\,(1-3\eta^2),\qquad \eta=y/h,\quad -1\le\eta\le 1,$$

with mid-plane tension $\sigma_0$ = 50 MPa. Tension counts as positive. The sheet is cut along the plane $x=0$, and the part $x\ge0$ is kept. The new edge is free of traction and runs along $z$.

I treat this as a model sheet under these premises: the glass is homogeneous, isotropic and linearly elastic during the release, the edge is long in $z$, and the sheet extends to infinity in $x$. The faces $y=\pm h$ stay free.

Find

1. the decay length of the disturbance that the cut sends into the sheet;
2. $\sigma_{xx}$ at the surface and in the mid-plane, at $x=h/2,\ h,\ 2h$ and $3h$;
3. the distance from the cut at which the surface compression first reaches 99 percent of its interior value;
4. the decay length for a residual stress that is odd in $y$, and the role of the elastic moduli.

## Solution

### Splitting off the corrective field

I write the stress after cutting as the original residual stress plus a corrective elastic field. The edge must be free, so the corrective field has to satisfy

$$\sigma_{xx}=-\sigma_0(1-3\eta^2),\qquad \sigma_{xy}=0\qquad\text{at }x=0,$$

with free faces $y=\pm h$ and decay for $x\to\infty$.

Is that edge load self-equilibrated? Its force per unit length is proportional to $\int_{-1}^{1}(1-3\eta^2)\,d\eta=2-2=0$. Its moment vanishes because the profile is even. There is no shear load. So no net force or moment has to be carried into the sheet, and a decaying field is possible.

The long edge makes the release a plane-strain problem in $x$ and $y$. I use the Airy function $\phi$, with

$$\sigma_{xx}=\phi_{yy},\quad \sigma_{yy}=\phi_{xx},\quad \sigma_{xy}=-\phi_{xy},\quad \nabla^4\phi=0 .$$

### Papkovich–Fadle modes

With $\xi=x/h$ I try $\phi=\sigma_0h^2F(\eta)e^{-k\xi}$, where $\mathrm{Re}\,k>0$. The factor $\sigma_0h^2$ has the unit of force, as an Airy function must, so $F$, $k$, $\xi$ and $\eta$ are pure numbers. The biharmonic equation becomes

$$F''''+2k^2F''+k^4F=0 .$$

Its even solutions are $F=A\cos k\eta+B\,\eta\sin k\eta$. Free faces require $F(\pm1)=F'(\pm1)=0$, which means

$$A\cos k+B\sin k=0,\qquad -Ak\sin k+B(\sin k+k\cos k)=0 .$$

A nonzero solution needs a vanishing determinant, $\sin k\cos k+k=0$, or

$$\boxed{\sin 2k+2k=0}\qquad\text{(stress even in }y).$$

I scale the mode so that $F''(1)=1$:

$$F_k(\eta)=\frac{\eta\cos k\,\sin k\eta-\sin k\,\cos k\eta}{2k\cos^2k}.$$

This choice will let me read the surface stress directly from the coefficients.

### Finding the slowest mode

I put $2k=a+ib$ with $a>0$. A real root would need $\sin a=-a$, which has no solution for $a>0$, so I take $b>0$; the conjugate root comes along with it. The real and imaginary parts are

$$\sin a\cosh b=-a,\qquad \cos a\sinh b=-b .$$

Both $\sin a$ and $\cos a$ must be negative. Hence $a$ lies in $(\pi,3\pi/2)$ or in one of its copies shifted by multiples of $2\pi$. The first equation gives $\cosh b=-a/\sin a$, and the second becomes one real equation for $a$:

$$G(a)=b+\cos a\,\sinh b=0,\qquad b=\operatorname{arcosh}\!\left(\frac{-a}{\sin a}\right).$$

How many roots does an interval hold? Differentiating, and using $\cosh b=-a/\sin a$ again, I get

$$G'(a)=\frac{(1+\cos a\cosh b)^2+\sin^2a\,\sinh^2b}{-\sin a\,\sinh b}>0 .$$

At the lower end of an interval $G\to-\infty$. At the upper end $\cos a=0$ and $G=b>0$. Each interval therefore holds exactly one root, and the first interval holds the slowest mode. Numerically,

- $k_1$ = 2.106 + 1.125 i
- $k_2$ = 5.356 + 1.552 i
- $k_3$ = 8.537 + 1.776 i
- $k_4$ = 11.70 + 1.929 i

**Part 1.** The half-thickness is $h$ = 3.00 mm. The amplitude of the slowest mode falls by a factor $e$ over

$$\ell=\frac{h}{\mathrm{Re}\,k_1},$$

which is 3.00 mm / 2.106 = 1.42 mm. The exponential factor alone falls to 1 percent at $x=2\ell\ln10$. This is 2.19 $h$, or 6.56 mm. It is not yet the answer to part 3: the actual stress also has a prefactor and a phase, and those depend on the load.

### Fitting the parabolic load

I keep the first four roots and their conjugates, eight modes in all:

$$\phi=\sigma_0h^2\sum_{j=1}^{8}c_jF_{k_j}(\eta)e^{-k_j\xi}.$$

The coefficients of conjugate modes are conjugates, so the sum is real. The corrective stresses are

$$\frac{\sigma_{xx}}{\sigma_0}=\sum_jc_jF''_{k_j}e^{-k_j\xi},\qquad \frac{\sigma_{xy}}{\sigma_0}=\sum_jc_jk_jF'_{k_j}e^{-k_j\xi}.$$

At the edge the first sum should equal $3\eta^2-1$ and the second should vanish. These are two conditions on one set of coefficients, so I fit both together by least squares. By symmetry the upper half of the edge is enough. I take 20 equally spaced points $\eta_i=(i+\tfrac12)/20$, with $i=0,\dots,19$, and define

$$X_{ij}=F''_{k_j}(\eta_i),\qquad S_{ij}=k_jF'_{k_j}(\eta_i),\qquad T_i=3\eta_i^2-1 .$$

Minimising $|Xc-T|^2+|Sc|^2$ gives the normal equations, with solution

$$c=(X^\dagger X+S^\dagger S)^{-1}X^\dagger T .$$

The traction left on the edge has a root-mean-square value, over the 20 points and with both components combined, of 0.82 percent of $\sigma_0$. In stress units this is 0.41 MPa. Because $F$ and $F'$ vanish at the faces, every mode has zero resultant force and moment. The leftover traction is thus self-equilibrated as well.

I want a second check that does not reuse the fitted quantity point by point. The couple on the upper half of the edge is

$$\int_0^1\eta\,\frac{\sigma_{xx}}{\sigma_0}\,d\eta=\int_0^1\eta(3\eta^2-1)\,d\eta=\frac14 .$$

For the modes, integration by parts turns the left side into $\sum_jc_jF_{k_j}(0)$. The fitted coefficients give 0.2500, to be compared with 1/4.

### Stress behind the cut

Let $c_n$ now denote the coefficient that belongs to $k_n$, with $n=1,\dots,4$. Each conjugate pair contributes twice the real part of one member.

At the surface $F''_k(1)=1$. Adding the original stress $-2\sigma_0$ gives

$$\boxed{\sigma_{xx}(x,\pm h)=-2\sigma_0\,[1-\delta(\xi)],\qquad \delta(\xi)=\mathrm{Re}\sum_{n=1}^{4}c_ne^{-k_n\xi}}$$

So $\delta$ is the missing fraction of the surface compression. In the mid-plane

$$F''_k(0)=\frac{2+k\tan k}{2\cos k},$$

and the original stress is $+\sigma_0$. Therefore

$$\sigma_{xx}(x,0)=\sigma_0\left[1+\mathrm{Re}\sum_{n=1}^{4}c_n\,\frac{2+k_n\tan k_n}{\cos k_n}\,e^{-k_n\xi}\right].$$

**Part 2.** With $\sigma_0$ = 50 MPa, the interior values are −100 MPa at the surface and 50 MPa in the mid-plane. Behind the cut I obtain:

| $x/h$ | $x$ (mm) | surface $\sigma_{xx}$ (MPa) | mid-plane $\sigma_{xx}$ (MPa) |
|---|---|---|---|
| 1/2 | 1.50 | -41.7 | 15.9 |
| 1 | 3.00 | -80.1 | 35.1 |
| 2 | 6.00 | -99.7 | 49.0 |
| 3 | 9.00 | -100.3 | 50.1 |

### Width of the weakened margin

**Part 3.** I need the first $\xi$ at which the missing fraction has dropped to 1 percent:

$$\delta(\xi_*)=\frac1{10^2}.$$

The root is $\xi_*$ = 1.84. Restoring the length unit,

$$x_*=\xi_*h,$$

so $x_*$ = 1.84 × 3.00 mm = 5.53 mm. With three root pairs instead of four, the same calculation gives 5.53 mm.

Does the surface stress stay within 1 percent afterwards? The root $k_1$ is complex, so its term oscillates while it decays. Past $x_*$ the missing fraction changes sign, and the compression slightly exceeds its interior value. The largest excess is 0.39 percent, at $x$ = 7.60 mm. Successive extremes of the leading term shrink by the factor $\exp(-\pi\,\mathrm{Re}\,k_1/\mathrm{Im}\,k_1)$ = 0.0028. The surface stress of this four-pair solution therefore remains within 1 percent of its interior value beyond $x_*$.

I can also state a distance that ignores the favourable phase. The leading part of $\delta$ is bounded by $|c_1|e^{-\xi\,\mathrm{Re}\,k_1}$, with $|c_1|$ = 1.74. This bound reaches 1 percent at

$$x_{\rm env}=\frac{h}{\mathrm{Re}\,k_1}\ln(10^2|c_1|),$$

which is 7.34 mm. Since $|c_1|>1$, it lies farther from the cut than the 6.56 mm found from the exponential factor alone.

### An odd profile and the elastic moduli

**Part 4.** Suppose the residual stress also has a part that is odd in $y$ and has zero moment. Its modes are $F=A\sin k\eta+B\,\eta\cos k\eta$. The face conditions are

$$A\sin k+B\cos k=0,\qquad Ak\cos k+B(\cos k-k\sin k)=0,$$

and their determinant gives

$$\boxed{\sin2k-2k=0}\qquad\text{(stress odd in }y).$$

Again $2k=a+ib$ with $a,b>0$, now with $\sin a\cosh b=a$ and $\cos a\sinh b=b$. Both $\sin a$ and $\cos a$ must be positive. The function $b-\cos a\sinh b$, with $\cosh b=a/\sin a$, increases by the same algebra as before. It starts from zero at $a=0$, so $(0,\pi/2)$ contains no root. The first root lies in $(2\pi,5\pi/2)$:

$k_1^{\rm odd}$ = 3.749 + 1.384 i.

The decay length is $h/\mathrm{Re}\,k_1^{\rm odd}$ = 0.800 mm. This is shorter than the 1.42 mm of the even part.

Where do the moduli enter? The biharmonic equation, the free faces and the prescribed edge traction contain neither Young's modulus nor Poisson's ratio $\nu$. For a given residual stress, all the $\sigma_{xx}$ values and distances above are therefore independent of the moduli. The stress along the edge is different: plane strain changes it by $\Delta\sigma_{zz}=\nu(\sigma_{xx}+\sigma_{yy})$, evaluated with the corrective field, and this change depends on $\nu$.

**Result.** For the sheet of thickness 6 mm, the even disturbance has a decay length of 1.42 mm, and the surface compression first reaches 99 percent of its interior value 5.53 mm from the cut.